# Elastic image errors in defect binding energies from equal supercells

**Q:** I want the binding energy of two self-interstitials in a metal. I take four periodic cells of the same size: one with defect A, one with B, one with the pair, one perfect. Then

$$E_b=E(A)+E(B)-E(AB)-E(\text{bulk}),$$

positive when the pair is bound. Each defect interacts elastically with its periodic images, but the cells are equal, so those errors should cancel. Why correct for them?

**A:** Count what has to cancel. Let "error" mean the cell value minus the value for isolated defects in an infinite crystal. The perfect cell has no elastic image error. You add two single-defect errors and subtract one pair error. For identical defects they cancel if the pair error is twice the single error. Is it?

**Q:** There are two defects in the pair cell, so I would say yes.

**A:** That assumes an error linear in the number of defects. Let us derive it. In linear elasticity a defect is described by its elastic dipole $P_{ij}$, an energy that couples to strain. A positive isotropic dipole pushes its surroundings outward. With atoms relaxed, the elastic energy is the minimum over displacements $\mathbf u$ of

$$E=\frac12\int C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}\,d^3r-\sum_a P^a_{ij}\int w(\mathbf r-\mathbf r_a)\,\varepsilon_{ij}(\mathbf r)\,d^3r .$$

Here $\varepsilon_{ij}$ is the strain and $C_{ijkl}$ are the elastic constants. The even function $w$ has unit integral and spreads each dipole over a small core. I take the dipoles as constants, unaffected by strain.

First hold the cell at its perfect-crystal shape and volume $V$. The mean strain is then zero, and $\mathbf u=\sum_{\mathbf k\ne0}\mathbf u_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$. Write $k=|\mathbf k|$, $\mathbf n=\mathbf k/k$, $\Gamma_{ik}=C_{ijkl}n_jn_l$, and let $g(k)$ be the Fourier transform of $w$, with $g(0)=1$. Each derivative brings a factor $i\mathbf k$, so

$$E=\sum_{\mathbf k\ne0}\left[\frac V2k^2\,\mathbf u_{\mathbf k}^*\!\cdot\Gamma\mathbf u_{\mathbf k}-ikg\,\mathbf F_{\mathbf k}^*\!\cdot\mathbf u_{\mathbf k}\right],\qquad \mathbf F_{\mathbf k}=\sum_a P^a\mathbf n\,e^{-i\mathbf k\cdot\mathbf r_a}.$$

The linear terms at $\mathbf k$ and $-\mathbf k$ are complex conjugates, so their sum is real. Setting the derivative to zero gives $Vk^2\Gamma\mathbf u_{\mathbf k}=-ikg\mathbf F_{\mathbf k}$, hence

$$\mathbf u_{\mathbf k}=-\frac{ig}{Vk}\Gamma^{-1}\mathbf F_{\mathbf k}.$$

At the minimum of a quadratic energy with a linear load, the total is half the load term:

$$E_{\rm cell}=-\frac1{2V}\sum_{\mathbf k\ne0}g^2\,\mathbf F_{\mathbf k}^*\!\cdot\Gamma^{-1}\mathbf F_{\mathbf k}.$$

The dipoles enter through $\mathbf F$, and $\mathbf F$ enters twice. The energy is quadratic in the dipoles, and so is its error.

**Q:** Quadratic, yes, but most of that sum is the defect's own relaxation energy, which an isolated defect also has. Which part is the image error?

**A:** Take a case where the separation can be done by hand: an isotropic medium and a dilatation centre, $P_{ij}=P\delta_{ij}$. With Lamé constants $\lambda$ and $\mu$, $\Gamma_{ik}=(\lambda+\mu)n_in_k+\mu\delta_{ik}$. Acting on $\mathbf n$ it gives $(\lambda+2\mu)\mathbf n=C_{11}\mathbf n$, so $\mathbf n\cdot\Gamma^{-1}\mathbf n=1/C_{11}$ in every direction. For one defect,

$$E_{\rm cell}=-\frac{P^2}{2C_{11}}\,\frac1V\sum_{\mathbf k\ne0}g^2 .$$

Let $c(\mathbf r)=\int w(\mathbf s)w(\mathbf s+\mathbf r)\,d^3s$ be the overlap of two cores a distance $\mathbf r$ apart. Its Fourier transform is $g^2$, so the Fourier series of its periodic repetition over lattice vectors $\mathbf R$ is

$$\frac1V\sum_{\text{all }\mathbf k}g^2e^{i\mathbf k\cdot\mathbf r}=\sum_{\mathbf R}c(\mathbf r+\mathbf R).$$

At $\mathbf r=0$, cores that do not touch their images leave $c(0)$ on the right. The sum without $\mathbf k=0$ is therefore $c(0)-1/V$. For the isolated defect the sum becomes an integral equal to $c(0)$. Subtracting,

$$X\equiv E_{\rm cell}-E_{\rm isolated}=+\frac{P^2}{2C_{11}V}.$$

The image error is the missing $\mathbf k=0$ term. In real space, the same solution has volume strain

$$\operatorname{tr}\varepsilon=\frac P{C_{11}}\left[w(\mathbf r)-\frac1V\right].$$

The defect expands its core, and the fixed cell must compress everything uniformly by $t=-P/(C_{11}V)$ to keep its volume. The error is $-\tfrac12Pt$.

**Q:** Now put both defects in the cell. Does their separation $\mathbf d$ matter?

**A:** For dipoles $P_A$ and $P_B$,

$$|P_Ae^{-i\mathbf k\cdot\mathbf r_A}+P_Be^{-i\mathbf k\cdot\mathbf r_B}|^2=P_A^2+P_B^2+2P_AP_B\cos\mathbf k\cdot\mathbf d.$$

The first two terms repeat the single-defect calculation. For the third, use the series at $\mathbf r=\mathbf d$. If neither core touches an image of the other, the sum without $\mathbf k=0$ is $c(\mathbf d)-1/V$, against $c(\mathbf d)$ for the isolated pair. The missing piece is again $1/V$, whatever $\mathbf d$ is. So

$$\text{pair error}=\frac{(P_A+P_B)^2}{2C_{11}V},$$

$$\text{error}(E_b)=\frac{P_A^2+P_B^2-(P_A+P_B)^2}{2C_{11}V}=-\frac{P_AP_B}{C_{11}V}.$$

For identical defects the pair error is $4X$, not $2X$, and the binding energy is wrong by $2X-4X=-2X$. That is twice the single-defect error, with the opposite sign. The self terms did cancel, as you expected. What remains is each defect sitting in the uniform compression that the fixed cell volume imposes because of the other.

The direct interaction is proportional to $c(\mathbf d)$, which vanishes when the two cores do not overlap. In this model two separate dilatation centres have no elastic binding at all, and the fixed cell reports a repulsion made entirely by the boundary condition.

**Q:** Then I will relax the cell to zero stress. That removes the compression.

**A:** It removes the mean stress, but it does not reproduce an isolated defect. Add a uniform strain $e\,\delta_{ij}$. It does not mix with the $\mathbf k\ne0$ strains, whose cell averages are zero. For total dipole $P_t$ and bulk modulus $B$ its energy is

$$\frac92BVe^2-3P_te .$$

The minimum is at $e=P_t/(3BV)$, where the energy is $-P_t^2/(2BV)$. Adding this to the fixed-cell error of one defect gives

$$X_0=\frac{P^2}{2V}\left(\frac1{C_{11}}-\frac1B\right)=-\frac{P^2}{2V}\,\frac{4\mu/3}{BC_{11}},$$

where $C_{11}=B+4\mu/3$. The sign has changed, because the relaxed cell expands by more than the fixed cell was compressed. The new term is also quadratic in the total dipole, so the count is unchanged: $\text{error}(E_b)=-2X_0>0$. For like defects in an isotropic medium a fixed cell underbinds and a stress-free cell overbinds. Strong cubic anisotropy, as in niobium or lithium, can reverse the sign of the stress-free error.

**Q:** How large is this for my interstitials?

**A:** Take rough values for an aluminium-like metal: lattice parameter 0.405 nm and cubic constants $C_{11},C_{12},C_{44}=110,60,30$ GPa. Let each interstitial expand a stress-free crystal by two atomic volumes. The atomic volume is $0.405^3/4=0.0166$ nm³, so the relaxation volume is $\Delta V=0.0332$ nm³.

The bulk modulus is $(110+2\times60)/3=76.7$ GPa. The Voigt average, which replaces the cubic crystal by an isotropic one, has shear modulus $(110-60+3\times30)/5=28$ GPa. Its longitudinal constant is $76.7+4\times28/3=114$ GPa. In units suited to the result, $B=478.5$ and $C_{11}=711.5$ eV/nm³.

The stress-free cell expands by $3eV=P/B$, which is $\Delta V$. Hence $P=B\Delta V=15.9$ eV. A cell of $3\times3\times3$ cubic units has 108 host sites and $V=1.794$ nm³, so

$$X=\frac{15.89^2}{2\times711.5\times1.794}=0.099\ \text{eV},\qquad \text{error}(E_b)=-0.198\ \text{eV}.$$

With the cell relaxed, $X_0=-0.048$ eV and the binding error is $+0.096$ eV. In linear elasticity the two boundary conditions, applied to the same defects, give binding energies 0.29 eV apart. The relaxed pair cell grows by 3.7% in volume, but most of that growth sits in the cores. The crystal between the defects is dilated by only $2P(1/B-1/C_{11})/V=1.2\%$, against a compression of 2.5% in the fixed cell. Both figures neglect any change of the elastic constants at these strains.

**Q:** Can I outrun it with larger cells?

**A:** Slowly, since the error falls as $1/V$. In the fixed cell the formula gives $-0.084$ eV at 256 atoms, $-0.043$ eV at 500 and $-0.025$ eV at 864. Among cubic repetitions of the unit cell, the first with a binding error below 0.01 eV by this isotropic formula has 2916 atoms if fixed and 1372 if stress-free. With the cubic constants the fixed 2048-atom cell just passes.

The 108-atom error also matters in use. At 300 K, $k_BT=0.0259$ eV, and $\exp(0.198/0.0259)$ is about 2000. A pair association constant built on the uncorrected fixed-cell energy would be too small by that factor.

**Q:** What if one defect expands the lattice and the other contracts it? Surely those cancel.

**A:** With $P_B=-P_A$ the pair has no net dipole, and its error is zero in this model. But the two single-defect errors are then left with nothing to cancel them, and $E_b$ is wrong by $+2X$. The pair cell is clean and the reference cells are not.

The cross term does vanish if one of the defects has no dipole. It also vanishes at order $1/V$ when a dilatation centre meets a traceless dipole, in an isotropic medium and a cubic cell. The product in the sum is then $P\,\mathbf n\cdot P_B\mathbf n/C_{11}$. The image error is the cell sum minus the integral for the isolated pair, which is the interaction with the distant images. It varies with $\mathbf d$ only on the scale of the cell edge, so for a separation small beside that edge it can be taken at $\mathbf d=0$. There, averaging $n_in_j$ over cubic directions in the sum, or over all directions in the integral, gives $\delta_{ij}/3$. Both are then proportional to the trace of $P_B$, which is zero. At a given separation the remainder falls roughly as the inverse fifth power of the edge, but in a small cell it can still matter. For nearest neighbours along $[110]$ in the 108-atom cell, a traceless dipole with components $-P,-P,2P$ leaves a cross term of about $0.23\,P^2/(C_{11}V)$ in size. A uniform strain does not rescue the cross term either: the dilatation centre produces a pure volume strain, to which a traceless dipole does not couple.

**Q:** Suppose I drop the single-defect cells and use $E(\text{far pair})-E(\text{near pair})$, both in the same cell.

**A:** In the isotropic model that works for dilatation centres, because the pair error does not depend on $\mathbf d$. Both energies carry $4X$. This is the cancellation you were hoping for, but it needs the same total dipole in both cells, not merely equal cells.

Cubic anisotropy spoils it in part. The quantity $\mathbf n\cdot\Gamma^{-1}\mathbf n$ then depends on direction, and separate dilatation centres interact at a distance. I evaluated the sum over $\mathbf k$ numerically with the cubic constants and Gaussian cores, $g^2=e^{-k^2s^2}$ with $s=0.06$ nm, and subtracted the corresponding integral for isolated defects. In the fixed 108-atom cell the single error becomes 0.091 eV. For a pair at the nearest-neighbour distance, 0.286 nm, the usual binding error becomes $-0.184$ eV.

If instead the reference is a pair half a body diagonal apart, 1.05 nm, the error is $+0.046$ eV. That is smaller, but not zero, and it depends somewhat on the core width: $s=0.09$ nm gives $+0.043$ eV, while the other two values move by less than 0.001 eV. Part of it is the interaction of the "far" defects with each other and with their images.

**Q:** You have treated the pair's dipole as the sum of two. My interstitials may rearrange when they meet.

**A:** Then the factor of two no longer holds, though the method does. For a compact pair with its own dipole $P_{AB}$, the error is

$$X(P_A)+X(P_B)-X(P_{AB}),$$

where $X(P)$ is the error of a single dipole $P$ in that cell. If $P_{AB}$ is 10% below $2P$, the fixed-cell result is $[2-4(0.9)^2]X=-1.24X=-0.123$ eV instead of $-0.198$ eV. The pair dipole therefore has to be computed, not assumed.

If you ran fixed cells, you already have the data. At fixed cell shape, the derivative of the energy with respect to uniform strain is $-P_{ij}$, since the periodic part averages to zero. Stress is that derivative divided by $V$, so

$$P_{ij}=-V\sigma_{ij},$$

after subtracting any residual stress of the perfect cell. In the example one interstitial produces $-15.89/1.794$ eV/nm³, or $-1.42$ GPa, negative meaning that the cell wants to expand. A stress-free cell has no stress left to read, so there the dipole comes from the uniform strain $e_{kl}$ of the relaxed cell: $P_{ij}=VC_{ijkl}e_{kl}$ in linear elasticity. Correct $E(A)$, $E(B)$ and $E(AB)$ each with its own dipole and the boundary condition actually used, then form the difference.

**Q:** Does a correction from continuum elasticity mean anything in a cell three lattice parameters wide?

**A:** It gives the leading term, and the next one can be sizeable. A simple atomic model shows this. Take a simple cubic crystal with equal springs to first and second neighbours, a combination that is elastically isotropic. Represent a defect by outward forces on its six neighbours. I relaxed it numerically in periodic cells and obtained the isolated limit from an integral over the Brillouin zone. For two like defects three spacings apart, in fixed cells:

| Atoms | Single error / $X$ | Binding error / $X$ |
|---|---:|---:|
| $12^3$ | 1.04 | −2.10 |
| $24^3$ | 1.01 | −2.02 |

Doubling the edge cuts the relative deviations by a factor of about four to five, close to an inverse-square decrease. That is the expected form of the next term. The summand is even in $\mathbf k$, so its constant limit at small $k$ is followed by terms in $k^2$. A $k^2$ term that is the same in every direction, like the one in $g^2$, leaves the $1/V$ result exact, but on the lattice its coefficient depends on direction, and the allowed $k$ scale as the inverse edge. In a 125-atom cell with the defects on adjacent sites, the ratios are 1.38 and $-2.70$. The binding error is still about twice the single error, but both exceed the continuum estimate by more than a third. Those percentages belong to the spring model and should not be transferred to aluminium. They do show that $-0.198$ eV is an estimate, not a correction good to a few meV.

**Q:** What else separates the example from the real metal?

**A:** The elastic constants and the relaxation volume are rough but typical for aluminium, which is only weakly anisotropic. The self-interstitial in aluminium, as in many fcc metals, is a dumbbell along a cube axis, so its dipole need not be isotropic. I assumed a 5% tetragonal part, with dipole components $0.95P,0.95P,1.10P$ and both dumbbells parallel to each other and perpendicular to the line joining them. Together with cubic anisotropy this gives $-0.189$ eV, so it hardly matters here.

Real dipoles also change with strain. Let each defect gain an energy $-\tfrac12\alpha t^2$ in an image volume strain $t$, with an assumed $\alpha=50$ eV. Here $t=-0.0125$ for a single defect, and each member of the pair feels $2t$. The two single cells contribute $-\alpha t^2$ to $E_b$. The pair energy contains $-4\alpha t^2$, which is subtracted. The shift is $+3\alpha t^2=+0.023$ eV, a modest reduction of the underbinding.

With the sizes assumed here, additivity of the dipoles moves the number most: 0.075 eV for a 10% deficit. Other sizes could change that order. None of this is a measured repulsion between interstitials. It is an error of the static supercell calculation, and the chemical and short-range parts of the binding must still come from that calculation.

**Q:** And if I go on to clusters of three or four?

**A:** The same count becomes less forgiving. For $m$ identical dilatation centres with additive dipoles, the cluster error is $m^2X$ and the separate defects contribute $mX$. The total binding energy is wrong by

$$mX-m^2X=-m(m-1)X.$$

For $m=2$ this is $-2X$; for $m=3$ it is already $-6X$. Keeping the cell size fixed while the cluster grows therefore builds in a spurious trend, which in an isotropic or weakly anisotropic medium is repulsive in fixed cells and attractive in stress-free ones.
